Conwell-Weisskopf Cross-Section: Impurity Scattering with an Impact-Parameter Cutoff

**1. What goes wrong without a cutoff**

A doped semiconductor contains charged donors, and each one deflects passing electrons. To find how fast the electrons lose momentum, one adds up the losses from encounters at every distance. For a bare Coulomb force this sum is infinite. Distant encounters are weak, but there are so many of them that they contribute without limit. The predicted scattering rate is infinite and the mobility is zero.

The Conwell-Weisskopf treatment counts an encounter only if the carrier's undeflected path passes within half the mean impurity spacing of the ion. The cross-section is then finite, although the force remains an unscreened Coulomb force. The cutoff is a modelling assumption, and its cost can be estimated.

**2. Setting**

A carrier of mass m, speed v and energy E = mv²/2 moves among fixed ions of charge +e or −e and density N, in a medium of permittivity ε. The band is isotropic and parabolic. The carrier meets one ion at a time, and the ion takes up momentum but no energy. Far from the ion the carrier moves on a straight line whose distance from the ion is the impact parameter b. The force has magnitude C/r², with

C = e²/(4πε).

**3. The deflection law**

Let θ be the deflection angle. The speed is the same before and after, so the initial and final momenta are two sides of length mv enclosing the angle θ. The third side is the momentum change:

Δp = 2mv sin(θ/2).

It lies along the symmetry axis of the orbit, which joins the ion to the point of closest approach. Let φ be the carrier's polar angle about the ion, measured from this axis. The force components across the axis cancel between the two halves of the orbit, so

Δp = ∫ (C/r²) cos φ dt.

Angular momentum is conserved: m r² dφ/dt = mvb, hence dt = r² dφ/(vb). The factor r² cancels:

Δp = (C/(vb)) ∫ cos φ dφ.

For repulsion the orbit sweeps an angle π − θ, symmetric about φ = 0, and the integral is 2 sin[(π − θ)/2] = 2 cos(θ/2). For attraction it sweeps π + θ, and 2 sin[(π + θ)/2] is again 2 cos(θ/2). The direction of Δp is reversed, but its size is the same. Equating the two expressions for Δp gives

2mv sin(θ/2) = 2C cos(θ/2)/(vb),

b = b₉₀ cot(θ/2), b₉₀ = C/(mv²) = e²/(8πεE).

At θ = 90° the cotangent is 1, so b₉₀ is the impact parameter for a right-angle deflection.

**4. The momentum-transfer cross-section**

In unit time a carrier has N v · 2πb db encounters with impact parameters between b and b + db. Each reduces its forward momentum from mv to mv cos θ. The sideways momentum averages to zero, because all orientations of the encounter about the direction of motion are equally likely. The mean forward momentum therefore decays at the rate

1/τ = N v σ_m, σ_m = ∫ (1 − cos θ) 2πb db.

The deflection law turns the weight into a function of b:

1 − cos θ = 2 sin²(θ/2) = 2/[1 + cot²(θ/2)] = 2/(1 + b²/b₉₀²).

Let the integral run up to some largest impact parameter B. With u = b²/b₉₀², so that 2b db = b₉₀² du,

σ_m(B) = 4π ∫₀ᴮ b db/(1 + b²/b₉₀²) = 2πb₉₀² ∫ du/(1 + u) = 2πb₉₀² ln(1 + B²/b₉₀²).

This grows without bound as B increases. Once B is much larger than b₉₀, each tenfold increase adds 4πb₉₀² ln 10. The total cross-section πB², which counts every encounter equally, grows much faster. The weight 1 − cos θ tames the divergence to a logarithm but does not remove it.

**5. The cutoff**

Each ion has on average a volume 1/N, so take N^(−1/3) as the mean spacing and set

B = b_max = N^(−1/3)/2.

The reasoning is that a carrier passing well beyond this distance is likely to be nearer to another ion, and the encounter is assigned to that one. Since

b_max/b₉₀ = [N^(−1/3)/2] · 8πεE/e² = 4πεE/(e²N^(1/3)),

the result is

σ_m = 2πb₉₀² ln{1 + [4πεE/(e²N^(1/3))]²}.

It is finite for every E > 0 and N > 0, and no screening length appears in it. The mean path between counted encounters is 1/(Nπb_max²) = (4/π)N^(−1/3), slightly more than one spacing, as suits a picture of successive encounters.

The derivation does not show that distant ions exert no force. The Coulomb force has no edge at b_max. Overall neutrality does not remove the divergence either. For randomly placed positive and negative ions in equal numbers the mean impulse cancels, but the mean squared impulse, which sets the momentum loss, still grows as the logarithm of the range. In a real crystal the field of a distant ion is limited by screening, that is, by other charges arranging themselves around it, and the cutoff is a rough stand-in for that effect.

**6. The same cutoff seen in angle**

Large b means small θ, so the cutoff removes all deflections below

θ_min = 2 arctan(b₉₀/b_max).

From the deflection law, |db/dθ| = b₉₀/[2 sin²(θ/2)]. The cross-section per solid angle is therefore

dσ/dΩ = (b/sin θ)|db/dθ| = b₉₀²/[4 sin⁴(θ/2)],

where sin θ = 2 sin(θ/2) cos(θ/2) was used. This is Rutherford's formula. Put s = sin²(θ/2). Then 1 − cos θ = 2s and dΩ = 2π sin θ dθ = 4π ds, so

σ_m = ∫ 2s · [b₉₀²/(4s²)] · 4π ds = 2πb₉₀² ln(1/s_min).

Since 1/s_min = 1 + cot²(θ_min/2) = 1 + b_max²/b₉₀², this is the earlier result. Without the cutoff s_min would be zero, and the logarithm would diverge at the forward direction.

**7. Fast and slow carriers**

For fast carriers b_max is much larger than b₉₀, and

σ_m ≈ 4πb₉₀² ln(b_max/b₉₀).

Because b₉₀ varies as 1/E, the cross-section falls nearly as 1/E², apart from the slowly growing logarithm.

For slow carriers b₉₀ is much larger than b_max. Then ln(1 + x) ≈ x, and

σ_m ≈ 2πb_max².

This is twice the area of the counted disc, because almost every counted encounter reverses the carrier and 1 − cos θ is close to 2. The formula stays finite here but is not reliable. The potential energy at the edge of the disc has magnitude C/b_max = 2E b₉₀/b_max, which is then much larger than E. The carrier feels several ions at once, and the picture of separate encounters fails.

**8. From cross-section to mobility**

Let a weak force G act along z on carriers with a Maxwell-Boltzmann distribution f₀. In the steady state the change f₁ of the distribution obeys G ∂f₀/∂p_z = −f₁/τ. Since ∂f₀/∂p_z = −v_z f₀/(k_BT),

f₁ = τ G v_z f₀/(k_BT).

The drift velocity is G⟨τv_z²⟩/(k_BT) = 2G⟨τE⟩/(3m k_BT), because v_z² averages over directions to v²/3 = 2E/(3m). With x = E/(k_BT), the density of states gives the weight √x exp(−x)/Γ(3/2). Setting G = eF for a field of size F, dividing by F, and using Γ(5/2) = (3/2)Γ(3/2),

μ = (e/m) ∫₀^∞ τ x^(3/2) exp(−x) dx/Γ(5/2).

Write L for the logarithm in σ_m. From 1/τ = N√(2E/m) · 2πb₉₀²L and b₉₀² = e⁴/(64π²ε²E²),

τ = 16√2 π ε² √m E^(3/2)/(N e⁴ L).

If L is treated as constant, the integrand varies as x³ exp(−x), which peaks where 3x² − x³ = 0, at x = 3. Fix L at that energy. The remaining integral is Γ(4)/Γ(5/2) = 6/(3√π/4) = 8/√π, and

μ ≈ 64√π ε²(2k_BT)^(3/2)/(N e³ √m L₃),

L₃ = ln{1 + [12πεk_BT/(e²N^(1/3))]²}.

**9. A gallium nitride channel layer**

Take rough values for an n-type GaN layer at 300 K: m equal to 0.20 free-electron masses, relative permittivity 9.5, and 10¹⁷ ionised donors per cm³. The energy at which section 8 fixed the logarithm is

E = 3k_BT = 3 × 0.02585 eV = 0.0776 eV.

With e²/(4πε₀) = 1.440 eV nm,

b₉₀ = 1.440/(2 × 9.5 × 0.0776) = 0.977 nm,

b_max = 21.54/2 = 10.77 nm, b_max/b₉₀ = 11.02,

L = ln(1 + 11.02²) = 4.81,

σ_m = 2π × 0.977² × 4.81 = 28.8 nm² = 2.88 × 10⁻¹³ cm².

The smallest counted deflection is 10.4°. The total cross-section is π × 10.77² = 365 nm², so a counted encounter removes on average 28.8/365, or 8%, of the forward momentum.

Moving the cutoff outward tenfold raises σ_m to 56.4 nm², and a hundredfold to 84.1 nm². The steps agree with 4πb₉₀² ln 10 = 27.6 nm². The cutoff therefore sets the answer as well as making it finite.

At v = 3.69 × 10⁵ m/s the rate N v σ_m is 1.07 × 10¹² per second, and the momentum-loss path v τ is 347 nm, about 16 spacings. Numerical integration over energy gives an impurity-limited mobility of 7100 cm²/Vs. The closed form gives 7200 cm²/Vs. Before rounding the two differ by less than 1%, so fixing the logarithm costs little here.

**10. How firm is the cross-section?**

*Spacing.* For randomly placed ions, the chance that none lies within r of a given ion is exp(−4πNr³/3). The integral of this over r is the mean nearest-neighbour distance, Γ(4/3)(4πN/3)^(−1/3) = 11.9 nm. Half of that as cutoff gives σ_m = 21.9 nm², 24% below the value above.

*Screening.* If mobile electrons of density N screen each ion, the potential energy has magnitude (C/r) exp(−r/λ), with λ = √[εk_BT/(e²N)] = 11.7 nm. The Born approximation replaces sin⁴(θ/2) in Rutherford's formula by [sin²(θ/2) + 1/β²]², where β = 2kλ and k = mv/ħ. The integration of section 6, now from s = 0, gives

σ_m = 2πb₉₀²[ln(1 + β²) − β²/(1 + β²)] = 26.4 nm²,

which is 8% below the cutoff value. The Born logarithm contains β = 14.9 where the cutoff formula contains b_max/b₉₀ = 11.0. This raises the logarithm by 0.6, and the subtracted term, close to 1, more than offsets the gain. The closeness depends on the doping. At E = 3k_BT both β and b_max/b₉₀ are proportional to T, but β divided by b_max/b₉₀ varies as N^(−1/6), so at heavier doping the screened value falls further below the cutoff value. This form of λ holds only while the electrons remain non-degenerate, which becomes doubtful near 10¹⁸ per cm³. The Born approximation is safe only when kb₉₀ is small, and here it is 0.62. Solving the radial wave equation for the same screened potential gives 25.6 nm² for attraction (electrons and donors), 11% below the cutoff value, and 20.4 nm² for repulsion, 29% below. For a screened ion the sign of the charge therefore matters, unlike in section 3.

*Wave mechanics.* Classical orbits require η = kb₉₀ to be large. Here η = 0.62, so the link between b and θ is not justified by classical mechanics. In terms of the phase shifts δ_l of the partial waves, the momentum-transfer cross-section is

σ_m = (4π/k²) Σ (l + 1) sin²(δ_(l+1) − δ_l).

The Coulomb phases are δ_l = arg Γ(l + 1 + iη) for repulsion, with η replaced by −η for attraction. Because Γ(z + 1) = zΓ(z), neighbouring phases differ by arctan(η/n) in size, with n = l + 1. Hence sin² = η²/(n² + η²), and

σ_m = 4πb₉₀² Σ n/(n² + η²).

The classical integral has the same form with b = n/k, but n is continuous there. Each term is the real part of 1/(n + iη). The digamma function obeys ψ(z + 1) = ψ(z) + 1/z, so the sum from n = 1 to M is Re ψ(M + 1 + iη) − Re ψ(1 + iη). For large M the first term approaches ln(M + 1/2). The classical integral up to n = M + 1/2 approaches ln(M + 1/2) − ln η. Since L is twice the sum, it changes by 2[ln η − Re ψ(1 + iη)]. Here kb_max = 6.9, and this correction lowers σ_m by 10%. It vanishes for large η. It belongs to a cutoff in n, that is, in angular momentum. A cutoff at the angle θ_min needs no such correction, because for a bare Coulomb force Rutherford's formula is also exact in wave mechanics.

These three figures are separate estimates relative to the same 28.8 nm², and they should not simply be added. Together they suggest that σ_m is known here to a few tens of per cent.

**11. The model beside a real layer**

A real GaN layer at room temperature clearly breaks the assumption that ions are the only scatterers. Its lattice vibrations scatter electrons through their electric field. The golden-rule rate for absorbing one optical phonon of energy ħω is

Γ_ph = 2αω n_ph √(ħω/E) arsinh √(E/(ħω)),

α = [e²/(4πε₀ħ)] √[m/(2ħω)] (1/ε_∞ − 1/ε_r),

where n_ph = 1/[exp(ħω/(k_BT)) − 1], ε_r is the static relative permittivity and ε_∞ the high-frequency one. With rough values ħω = 0.092 eV and ε_∞ = 5.3, the rate is 3.3 × 10¹² per second, about three times the impurity rate. It counts departures from a state and not momentum loss, so the comparison is one of size. The 7100 cm²/Vs is thus the ionised-impurity contribution and must not be read as the mobility of the layer, which is several times lower.

The following conditions matter less at these numbers. The electron density is 4% of the band's effective density of states, so Maxwell-Boltzmann statistics are adequate. If 10¹⁷ per cm³ were the total donor density, a hydrogen-like donor 0.030 eV deep would be 81% ionised in thermal equilibrium, and the impurity rate would fall by about 17%. At fixed energy, a 10% larger mass lowers the rate by 5%, and a 10% larger permittivity lowers it by 14%. These changes indicate how much a modest crystal anisotropy could matter.

At 450 K, with density, mass and permittivity held fixed and E again equal to 3k_BT, σ_m falls to 15.0 nm² and the rate to 6.8 × 10¹¹ per second. Faster carriers are deflected less.

The low-field treatment also has a limit. An electron gains k_BT from the field along a path v/(1/τ + Γ_ph) when the field is about 3 kV/cm. This is a cautious estimate. Appreciable heating sets in only at higher fields, because few electrons move straight along the force and emitted phonons carry energy away. Heating grows gradually with the field, and the thermal average becomes unreliable once the heating is appreciable. The result therefore suits the weakly biased parts of a device, and not the high-field region that blocks the voltage.
